WILKINSON EXPANSION AND THE BIAS OF INITIAL RATES

Main line. A reactant of concentration c disappears by −dc/dt = k c^n from the starting value c₀. Its conversion is p = 1 − c/c₀, and K = k c₀^(n−1). Then

t/p = 1/K + n t/2 + n(2 − n) K t²/12 + …

The first two terms on the right are the whole answer for n = 0 and n = 2. The chord p/t, taken as an estimate of the initial rate K, is low by the fraction n p/2 to first order in p.

Each comment below is keyed to a phrase or step of this line.

1. “disappears by −dc/dt = k c^n”

The premises are these. The system is closed and uniform, and its volume (or area, for a surface species) and temperature are constant. One irreversible reaction consumes the reactant, and its rate depends on no other concentration. The order n is a constant real number, n ≥ 0, and k and c₀ are positive. Time t runs from the moment at which c = c₀. The concentration c may be an amount per volume or per area.

2. “k”

Here k belongs to the loss of reactant, not to the reaction event. If each event consumes ν reactant particles and events occur at the rate r = k_r c^n, then −dc/dt = ν r, so k = ν k_r. Going over from loss rate to event rate divides both the chord rate and the true initial rate by ν. Their ratio, and with it the fractional bias, is unchanged.

3. “K = k c₀^(n−1)”

Put c = c₀(1 − p) into the rate law. The left side becomes c₀ dp/dt and the right side k c₀^n (1 − p)^n. Division by c₀ gives

dp/dt = K (1 − p)^n.

At t = 0 the conversion is zero, so dp/dt = K there: K is the initial rate of conversion. It has the unit of reciprocal time for every n. The initial loss rate in concentration units is K c₀ = k c₀^n.

With the dimensionless time τ = K t the equation reads dp/dτ = (1 − p)^n, with p = 0 at τ = 0. The order n is the one parameter left.

4. “integrate”

Separating the variables for 0 ≤ p < 1 gives

τ = ∫ from 0 to p of (1 − u)^(−n) du.

For n ≠ 1 the integral is [(1 − p)^(1−n) − 1]/(n − 1), and solving for p gives

p = 1 − [1 + (n − 1)τ]^(−1/(n−1)).

For n = 1 the integral is −ln(1 − p), so p = 1 − exp(−τ). This is also the limit of the general formula as n → 1, because (1 + xτ)^(−1/x) → exp(−τ) as x → 0.

For n < 1 the bracket reaches zero at τ = 1/(1 − n), where the reactant is used up. The formulas are used before that moment.

5. “expand p in powers of t”

The solutions in comment 4 are smooth at τ = 0, so Taylor's theorem applies. The derivatives follow from the rate equation itself, with the chain rule and dp/dτ = (1 − p)^n:

p′ = (1 − p)^n
p″ = −n (1 − p)^(n−1) p′ = −n (1 − p)^(2n−1)
p‴ = n(2n − 1)(1 − p)^(2n−2) p′ = n(2n − 1)(1 − p)^(3n−2)

At τ = 0, where p = 0, they equal 1, −n and n(2n − 1). Hence

p = τ − n τ²/2 + n(2n − 1) τ³/6 + O(τ⁴).

6. “divide”

Taking out one factor τ gives p/τ = 1 − aτ + bτ² + O(τ³), with a = n/2 and b = n(2n − 1)/6. The reciprocal is

τ/p = 1 + aτ + (a² − b)τ² + O(τ³).

To verify this, multiply the two series. The terms in τ are a − a = 0, and those in τ² are (a² − b) − a² + b = 0, so the product is 1 + O(τ³). The remaining coefficient is

a² − b = n²/4 − n(2n − 1)/6 = (3n² − 4n² + 2n)/12 = n(2 − n)/12.

Therefore

τ/p = 1 + n τ/2 + n(2 − n) τ²/12 + O(τ³).

7. “t/p = 1/K + n t/2 + n(2 − n) K t²/12 + …”

Since τ/p = K t/p, division by K restores the time unit. The first term becomes 1/K, the second loses its K, and the third keeps one. The omitted terms are of order K² t³. The expansion is thus a statement about small K t at fixed n.

8. “the whole answer for n = 0 and n = 2”

A vanishing third coefficient does not by itself remove the later terms, so both cases need the integrated law.

For n = 0, p = τ until the reactant is used up, so τ/p = 1 and t/p = 1/K.

For n = 2, p = 1 − 1/(1 + τ) = τ/(1 + τ), so τ/p = 1 + τ and t/p = 1/K + t.

Both agree with 1/K + n t/2 with nothing left over. No other order has this property. If the two-term form held throughout some interval starting at t = 0, the coefficient n(2 − n)/12 would have to vanish by the uniqueness of Taylor coefficients, which leaves n = 0 and n = 2.

9. “plot t/p against t”

At t = 0 the quotient t/p has the form 0/0. The intercept is therefore a limit, and comment 7 gives it as 1/K. The slope of the curve is

d(t/p)/dt = n/2 + n(2 − n) K t/6 + O(K² t²).

Twice the slope equals n in the limit t → 0. At small positive t, twice the slope exceeds n if 0 < n < 2 and falls below n if n > 2. The shift is n(2 − n) K t/3 to first order.

10. “the chord is low”

The chord joins the origin to the point (t, p), so its slope is the time average of the instantaneous rate:

p/t = (1/t) ∫ from 0 to t of K (1 − p)^n dt′.

For n > 0 the integrand is below K at every moment after the start, so p/t < K. This sign holds at any conversion between 0 and 1 and needs no series. For n = 0 the integrand equals K, and the chord has no bias.

11. “by the fraction n p/2”

Define the bias as a fraction of the true initial rate:

δ = 1 − (p/t)/K = 1 − p/τ.

The expansion in comment 6 contains the time, whereas the bias is wanted in terms of the conversion. Multiply that expansion by p/τ:

1 = p/τ + n p/2 + n(2 − n) p τ/12 + O(p τ²).

Moving p/τ to the left gives

δ = n p/2 + n(2 − n) p τ/12 + O(p τ²).

Comment 5 gives τ = p + O(p²), so

δ = n p/2 + n(2 − n) p²/12 + O(p³).

The fraction n p/2 is therefore the leading term for small p. For n = 2 the integrated law gives p/τ = 1 − p, so δ = p, and n p/2 is then the full bias at every conversion below 1.

12. “the same result from the integral”

The integral in comment 4 provides a second route, which does not use p as a function of time. The binomial series of (1 − u)^(−n) is 1 + n u + n(n + 1)u²/2 + O(u³). Integrated term by term and divided by p, it gives

τ/p = 1 + n p/2 + n(n + 1)p²/6 + O(p³).

By the reciprocal rule of comment 6, with the signs adapted, the coefficient of p² in δ is

n(n + 1)/6 − n²/4 = (2n² + 2n − 3n²)/12 = n(2 − n)/12,

in agreement with comment 11.

13. “fraction” of what?

If the shortfall is divided by the chord rate instead of the true rate, the result is K/(p/t) − 1 = τ/p − 1 = n p/2 + n(n + 1)p²/6 + O(p³). The two definitions share the leading term and differ, for n > 0, from the second order on. Here δ refers to the true initial rate.

14. “correct the chord”

Dropping the third term in comment 7 and solving for K gives the corrected estimate

K₂ = 1/(t/p − n t/2) = (p/t)/(1 − n p/2), for n p < 2.

Since (p/t)/K = 1 − δ, comment 11 yields

K₂/K = (1 − δ)/(1 − n p/2) = 1 − n(2 − n)p²/12 + O(p³).

The correction removes the error of first order in p. For n = 2 it returns K itself.

15. “find the order from initial rates at several c₀”

The effect of the bias on the order depends on where the runs are stopped.

Suppose every run stops at the same conversion. The chord loss rate is c₀ p/t = k c₀^n (p/τ). By comment 4, τ is fixed by n and p, so p/τ is the same number in every run. A plot of the logarithm of the chord rate against ln c₀ then has slope n, although each rate is biased.

Suppose instead that every run stops at the same time. Now τ = k c₀^(n−1) t changes with c₀, and dτ/d ln c₀ = (n − 1)τ. The apparent order is

m = d ln(c₀ p/t)/d ln c₀ = 1 + (n − 1) τ p′/p.

From comment 5, τ p′/p = (1 − nτ)/(1 − nτ/2) + O(τ²) = 1 − nτ/2 + O(τ²). Hence

m = n − n(n − 1)τ/2 + O(τ²).

At small τ the apparent order is too low for n > 1 and too high for 0 < n < 1. For n = 1 the factor n − 1 vanishes in the formula for m before any expansion, so m = 1.

16. “first order at a conversion that is not small”

For n = 1 the bias has the closed form

δ = 1 + p/ln(1 − p).

It exceeds p/2 at every conversion between 0 and 1. To prove this, consider f(p) = −ln(1 − p) − 2p/(2 − p), which vanishes at p = 0. Its derivative is

f′(p) = 1/(1 − p) − 4/(2 − p)² = p²/[(1 − p)(2 − p)²] > 0.

So −ln(1 − p) > 2p/(2 − p). Taking reciprocals and multiplying by p gives p/τ < 1 − p/2, which is δ > p/2. It follows that K₂, although closer to K than the chord is, still lies below K.

17. “in numbers”: hydrogen leaving a silicon surface

Consider a model silicon surface covered with hydrogen and held at constant temperature. Hydrogen is assumed to leave as H₂ without returning, by a loss law of assumed first order in the areal density of hydrogen atoms. The assumed rate constant is k = 0.01 s⁻¹ and the assumed initial density is c₀ = 7 × 10¹⁴ cm⁻². The run stops when 40 percent of the hydrogen has left.

For n = 1, K = k. The stopping time is t = −ln(1 − p)/k = 51.1 s, and the quotient to be expanded is t/p = 127.71 s. The three terms of the expansion are

1/K = 100.00 s
t/2 = 25.54 s
K t²/12 = 2.17 s

and their sum is 127.72 s.

The chord gives p/t = 0.00783 s⁻¹ in place of K. In terms of hydrogen atoms, the estimated initial loss rate is 5.48 × 10¹² cm⁻² s⁻¹, whereas the model's true value is 7.00 × 10¹² cm⁻² s⁻¹. Each H₂ molecule carries away two atoms, so both molecular rates are half of these values and the fractional bias is the same.

The bias from the closed form is δ = 21.7 percent. The leading term p/2 gives 20.0 percent, and with the term p²/12 the series gives 21.3 percent. The corrected estimate is K₂ = (p/t)/(1 − p/2) = 0.00979 s⁻¹, which is low by 2.12 percent.